# Skin depth of a 3 MHz field in molten silicon: verification in Python

```python
"""Skin depth of a radio-frequency field in molten silicon.

Result under test: a field H0*cos(omega*t) along the flat surface of a deep
conductor penetrates as H0*exp(-x/delta)*cos(omega*t - x/delta), where
delta = sqrt(2/(omega*mu0*sigma)).
Symbols: x depth, omega angular frequency, sigma conductivity, mu0 magnetic
constant, H0 peak surface field. The mean absorbed power per area is
H0**2/(2*sigma*delta). All internal quantities are in SI units.
The program also sizes some of the effects that this simple model neglects.
Uneven conductivity within the melt, sharp edges and curvature along the
field are left out.
"""
import numpy as np
from scipy import constants as const
from scipy.linalg import solve_banded
from scipy.special import ive

mu0, eps0 = const.mu_0, const.epsilon_0

# Inputs: the first two are given, the molar mass is a standard value, and
# the others are rough typical values.
frequency = 3.0e6            # Hz
sigma = 1.2e6                # S/m, molten silicon
surface_field = 2.0e4        # A/m, peak
neck_radius = 10e-3          # m
lateral_scale = 5e-3         # m, field varies along surface as cos(z/scale)
flow_speed = 0.1             # m/s
sigma_solid = 5.0e4          # S/m, solid silicon close to melting
melt_density = 2530.0        # kg/m^3
molar_mass = 28.085e-3       # kg/mol
film_thicknesses = [0.1e-3, 0.2e-3, 0.3e-3]   # m


def skin_depth(conductivity):
    return np.sqrt(2 / (omega * mu0 * conductivity))


omega = 2 * np.pi * frequency
delta = skin_depth(sigma)
power = surface_field**2 / (2 * sigma * delta)
heat_share = 1 - np.exp(-2)


def march_in_time(depth=2.2e-3, cells=440, periods=30, steps=400):
    """Crank-Nicolson solution of mu0*sigma*dH/dt = d2H/dx2 from rest.

    Returns nodes, complex amplitude and mean Joule density (last period).
    """
    x = np.linspace(0, depth, cells + 1)
    dx = x[1] - x[0]
    dt = 1 / (frequency * steps)
    r = dt / (2 * mu0 * sigma * dx**2)
    bands = np.zeros((3, cells - 1))
    bands[0, 1:] = -r
    bands[1, :] = 1 + 2 * r
    bands[2, :-1] = -r
    field = np.zeros(cells + 1)
    amplitude = np.zeros(cells + 1, dtype=complex)
    joule = np.zeros(cells)
    for n in range(1, periods * steps + 1):
        new_surface = surface_field * np.sin(omega * n * dt)
        rhs = field[1:-1] + r * (field[2:] - 2 * field[1:-1] + field[:-2])
        rhs[0] += r * new_surface
        field[1:-1] = solve_banded((1, 1), bands, rhs)
        field[0] = new_surface
        if n > (periods - 1) * steps:
            amplitude += 2 / steps * field * np.exp(-1j * omega * n * dt)
            joule += (np.diff(field) / dx)**2 / sigma / steps
    return x, amplitude, joule


# Decay, phase lag and heating, measured on the time-dependent solution.
x, amplitude, joule = march_in_time()
dx = x[1] - x[0]
near = x <= 0.8e-3
decay_slope = np.polyfit(x[near], np.log(np.abs(amplitude[near])), 1)[0]
phase_slope = np.polyfit(x[near], np.unwrap(np.angle(amplitude[near])), 1)[0]
depth_from_decay = -1 / decay_slope
depth_from_phase = -1 / phase_slope
assert abs(depth_from_decay / delta - 1) < 5e-3
assert abs(depth_from_phase / delta - 1) < 5e-3
profile = amplitude[near] / amplitude[0]
assert np.max(np.abs(profile - np.exp(-(1 + 1j) * x[near] / delta))) < 2e-3
heat_to_depth = np.concatenate(([0.0], np.cumsum(joule) * dx))
power_numeric = heat_to_depth[-1]
share_numeric = np.interp(delta, x, heat_to_depth) / power_numeric
assert abs(power_numeric / power - 1) < 5e-3
assert abs(share_numeric - heat_share) < 3e-3
middle = (x[:-1] + x[1:]) / 2
joule_formula = surface_field**2 / (sigma * delta**2) * np.exp(-2 * middle / delta)
assert np.max(np.abs(joule - joule_formula)) < 5e-3 * joule_formula[0]

# Displacement current and electron relaxation (free-electron estimate).
electron_density = 4 * melt_density / molar_mass * const.N_A
tau = sigma * const.m_e / (electron_density * const.e**2)
fermi_speed = const.hbar * (3 * np.pi**2 * electron_density)**(1 / 3) / const.m_e
free_path = fermi_speed * tau
displacement_ratio = omega * eps0 / sigma
full_sigma = sigma / (1 + 1j * omega * tau) + 1j * omega * eps0
full_root = np.sqrt(1j * omega * mu0 * full_sigma)
material_change = 1 / (full_root.real * delta) - 1
material_estimate = (displacement_ratio - omega * tau) / 2
assert abs(material_change / material_estimate - 1) < 1e-2
assert free_path < 1e-3 * delta

# Curvature: cylinder in an axial field, power relative to a flat surface.
k = np.sqrt(1j * omega * mu0 * sigma)
curved_ratio = (k * ive(1, k * neck_radius) / ive(0, k * neck_radius)).real * delta
curved_estimate = 1 - delta / (2 * neck_radius)
assert abs(curved_ratio - curved_estimate) < 2e-4

# Field that varies along the surface.
lateral_root = np.sqrt(k**2 + 1 / lateral_scale**2)
lateral_change = 1 / (lateral_root.real * delta) - 1
lateral_estimate = -(delta / lateral_scale)**2 / 4
assert abs(lateral_change / lateral_estimate - 1) < 1e-2

# Melt flow straight inward, the worst case for carrying the field along.
diffusivity = 1 / (mu0 * sigma)
flow_root = (-flow_speed + np.sqrt(flow_speed**2 + 4j * diffusivity * omega)) \
    / (2 * diffusivity)
flow_change = 1 / (flow_root.real * delta) - 1
flow_estimate = mu0 * sigma * flow_speed * delta / 2
assert abs(flow_change / flow_estimate - 1) < 1e-2


def film_power_formula(thickness):
    """Power in film and solid together at fixed surface field, over deep melt."""
    z_melt = k / sigma
    z_solid = np.sqrt(1j * omega * mu0 * sigma_solid) / sigma_solid
    t = np.tanh(k * thickness)
    z = z_melt * (z_solid + z_melt * t) / (z_melt + z_solid * t)
    return z.real / z_melt.real


def layered_power(thickness, depth=12e-3, cells=4800):
    """Joule heat for unit surface field from a finite-volume solution."""
    h = depth / cells
    centres = (np.arange(cells) + 0.5) * h
    resistivity = np.where(centres < thickness, 1 / sigma, 1 / sigma_solid)
    g = resistivity / h**2
    bands = np.zeros((3, cells - 1), dtype=complex)
    bands[0, 1:] = -g[1:-1]
    bands[1, :] = g[:-1] + g[1:] + 1j * omega * mu0
    bands[2, :-1] = -g[1:-1]
    rhs = np.zeros(cells - 1, dtype=complex)
    rhs[0] = g[0]
    field = np.concatenate(([1.0], solve_banded((1, 1), bands, rhs), [0.0]))
    return 0.5 * np.sum(np.abs(np.diff(field) / h)**2 * resistivity) * h


film_ratios = []
for thickness in film_thicknesses:
    ratio = film_power_formula(thickness)
    numeric_ratio = layered_power(thickness) / (power_numeric / surface_field**2)
    assert abs(numeric_ratio / ratio - 1) < 1e-2
    film_ratios.append((thickness, ratio, numeric_ratio))

print("INPUTS")
print(f"frequency: {frequency/1e6:.1f} MHz")
print(f"melt conductivity: {sigma:.2e} S/m")
print(f"magnetic constant mu0: {mu0:.5e} H/m")
print(f"peak surface field (rough): {surface_field:.1e} A/m")
print(f"neck radius (rough): {neck_radius*1e3:.1f} mm")
print(f"lateral field scale (rough): {lateral_scale*1e3:.1f} mm")
print(f"flow speed (rough): {flow_speed:.2f} m/s")
print(f"hot solid conductivity (rough): {sigma_solid:.1e} S/m")
print(f"melt density (rough): {melt_density:.0f} kg/m^3")
print("SKIN DEPTH")
print(f"angular frequency: {omega:.4e} rad/s")
print(f"omega*mu0*sigma: {omega*mu0*sigma:.4e} 1/m^2")
print(f"delta squared: {delta**2:.4e} m^2")
print(f"skin depth, formula: {delta*1e3:.4f} mm")
print(f"skin depth, simulated decay: {depth_from_decay*1e3:.4f} mm")
print(f"skin depth, simulated phase lag: {depth_from_phase*1e3:.4f} mm")
wrong_depth = np.sqrt(2 / (frequency * mu0 * sigma))
print(f"wrong value if f replaces omega: {wrong_depth*1e3:.4f} mm")
print("HEATING")
print(f"absorbed power, formula: {power/1e4:.2f} W/cm^2")
print(f"absorbed power, simulated: {power_numeric/1e4:.2f} W/cm^2")
print(f"heat share within one delta, formula: {heat_share:.4f}")
print(f"heat share within one delta, simulated: {share_numeric:.4f}")
print(f"1/e depth of heating: {delta/2*1e3:.4f} mm")
print("NEGLECTED EFFECTS")
print(f"displacement/conduction current: {displacement_ratio:.2e}")
print(f"free-electron relaxation time: {tau:.2e} s")
print(f"omega*tau: {omega*tau:.2e}")
print(f"electron mean free path: {free_path*1e9:.2f} nm")
print(f"mean free path / delta: {free_path/delta:.2e}")
print(f"depth change, relaxation + displacement: {material_change:.2e}")
print(f"power ratio cylinder/flat, Bessel: {curved_ratio:.5f}")
print(f"power ratio cylinder/flat, estimate: {curved_estimate:.5f}")
print(f"depth change, lateral variation: {lateral_change:.2e}")
print(f"depth change, inward flow: {flow_change:.2e}")
print(f"delta if sigma is 10% lower: {skin_depth(0.9*sigma)*1e3:.4f} mm")
print(f"delta if sigma is 10% higher: {skin_depth(1.1*sigma)*1e3:.4f} mm")
print(f"skin depth in hot solid: {skin_depth(sigma_solid)*1e3:.3f} mm")
print("MELT FILM ON HOT SOLID, power in both together relative to deep melt")
for thickness, ratio, numeric_ratio in film_ratios:
    print(f"film {thickness*1e3:.1f} mm: formula {ratio:.3f}, "
          f"finite volume {numeric_ratio:.3f}")
print("every check passed")
```

Output:

```
INPUTS
frequency: 3.0 MHz
melt conductivity: 1.20e+06 S/m
magnetic constant mu0: 1.25664e-06 H/m
peak surface field (rough): 2.0e+04 A/m
neck radius (rough): 10.0 mm
lateral field scale (rough): 5.0 mm
flow speed (rough): 0.10 m/s
hot solid conductivity (rough): 5.0e+04 S/m
melt density (rough): 2530 kg/m^3
SKIN DEPTH
angular frequency: 1.8850e+07 rad/s
omega*mu0*sigma: 2.8424e+07 1/m^2
delta squared: 7.0362e-08 m^2
skin depth, formula: 0.2653 mm
skin depth, simulated decay: 0.2652 mm
skin depth, simulated phase lag: 0.2653 mm
wrong value if f replaces omega: 0.6649 mm
HEATING
absorbed power, formula: 62.83 W/cm^2
absorbed power, simulated: 62.83 W/cm^2
heat share within one delta, formula: 0.8647
heat share within one delta, simulated: 0.8647
1/e depth of heating: 0.1326 mm
NEGLECTED EFFECTS
displacement/conduction current: 1.39e-10
free-electron relaxation time: 1.96e-16 s
omega*tau: 3.70e-09
electron mean free path: 0.42 nm
mean free path / delta: 1.59e-06
depth change, relaxation + displacement: -1.78e-09
power ratio cylinder/flat, Bessel: 0.98669
power ratio cylinder/flat, estimate: 0.98674
depth change, lateral variation: -7.03e-04
depth change, inward flow: 2.00e-05
delta if sigma is 10% lower: 0.2796 mm
delta if sigma is 10% higher: 0.2529 mm
skin depth in hot solid: 1.299 mm
MELT FILM ON HOT SOLID, power in both together relative to deep melt
film 0.1 mm: formula 2.066, finite volume 2.066
film 0.2 mm: formula 1.267, finite volume 1.267
film 0.3 mm: formula 1.008, finite volume 1.008
every check passed
```
